# Negative effective electron repulsion at a lattice-coupled oxygen vacancy

## The situation

An oxygen vacancy in an insulating oxide can hold zero, one or two electrons in a localized orbital. In hafnium dioxide, the gate insulator used as the example here, these are the charge states $V^{2+}$, $V^{+}$ and $V^0$. Two electrons in one small orbital repel each other, so the second should be harder to add than the first. But the metal ions around the vacancy move when its charge changes, and their motion lowers the energy. Can this motion make the second electron easier to add than the first?

## The model

Let $n=n_\uparrow+n_\downarrow$ be the number of electrons in one non-degenerate orbital, and let $Q$ be the lattice coordinate that responds to them. In atomic units ($\hbar=1$), the Hamiltonian is

$$H=\varepsilon n+Un_\uparrow n_\downarrow-\lambda nQ+\tfrac12KQ^2+\frac{P^2}{2M}.$$

Here $\varepsilon$ is the orbital energy at $Q=0$, $U>0$ is the repulsion with all ions held fixed, $\lambda$ is the coupling, $K$ the stiffness and $M$ the mass. The origin $Q=0$ is the relaxed geometry of the empty orbital, $V^{2+}$. For $\lambda>0$, electrons pull the coordinate towards positive $Q$.

Three assumptions carry the derivation: the coupling is linear in both $Q$ and $n$ (so $U$ does not depend on $Q$), the lattice energy is harmonic with the same stiffness in all charge states, and $n$ is conserved while the lattice relaxes. Exchange of electrons with a reservoir only selects among the charge states.

The effective repulsion is defined by relaxed energies $E(n)$:

$$U_{\rm eff}=E(2)+E(0)-2E(1).$$

It is the energy change of the reaction $2V^+\to V^0+V^{2+}$ between distant vacancies. A negative value means that the reaction releases energy.

## Fixed lattice: the bare repulsion

First hold $Q$ fixed and leave out the kinetic energy. Since $n_\uparrow n_\downarrow$ is 0, 0, 1 for $n=0,1,2$, it equals $n(n-1)/2$, and

$$E(n,Q)=\varepsilon n+\frac U2n(n-1)-\lambda nQ+\frac12KQ^2.$$

In the combination $E(2,Q)+E(0,Q)-2E(1,Q)$, terms linear in $n$ cancel because $2+0-2=0$, and terms independent of $n$ cancel because $1+1-2=0$. What remains is $U$. A process too fast for the ions to follow therefore sees the bare repulsion, whatever the value of $Q$.

## Relaxed lattice: the reduced repulsion

Now let the ions settle. Completing the square gives

$$\frac12KQ^2-\lambda nQ=\frac12K\left(Q-\frac{\lambda n}{K}\right)^2-\frac{\lambda^2n^2}{2K}.$$

The square vanishes at $Q_n=\lambda n/K$, so

$$E(n)=\varepsilon n+\frac U2n(n-1)-\frac{\lambda^2n^2}{2K}.$$

The displacement is proportional to $n$, but the energy gain is proportional to $n^2$: two electrons displace the lattice twice as far and gain four times as much. The second difference of $n^2$ is $4+0-2=2$, which cancels the factor $\tfrac12$:

$$\boxed{U_{\rm eff}=U-\frac{\lambda^2}{K}}$$

The same split appears in the operators. Because $n_\sigma^2=n_\sigma$, one has $n^2=n+2n_\uparrow n_\downarrow$, and therefore

$$-\frac{\lambda^2n^2}{2K}=-\frac{\lambda^2}{2K}\,n-\frac{\lambda^2}{K}\,n_\uparrow n_\downarrow.$$

The first term lowers the orbital energy. The second is an attraction between the electrons: each sits in the distortion made by the other.

## What must exceed what

The relaxation energy of one electron, gained when the lattice moves from $Q=0$ to $Q_1$, is

$$E_R=E(1,0)-E(1)=\frac{\lambda^2}{2K}.$$

Hence $U_{\rm eff}=U-2E_R$, and the repulsion becomes negative when

$$2E_R>U.$$

Saying that relaxation must exceed the bare repulsion is thus correct if "relaxation" means $\lambda^2/K$. It is too strict if it means the one-electron relaxation energy, which needs to exceed only half of $U$.

For a very stiff lattice or a weak coupling, $\lambda^2/K\to0$ and $U_{\rm eff}\to U$. For a very soft lattice the formula gives a large attraction, but $Q_n$ also grows, and the harmonic energy cannot be trusted at large displacements.

## Does the reference geometry matter?

Had $Q$ been measured from the geometry of another charge state, a constant force $f$ would appear, and $\lambda n$ would become $\lambda n+f$. The relaxation term is then

$$-\frac{(\lambda n+f)^2}{2K}=-\frac{\lambda^2n^2}{2K}-\frac{\lambda f}{K}n-\frac{f^2}{2K}.$$

The two new terms are linear in $n$ and constant, so they drop out of $U_{\rm eff}$. The value of $\varepsilon$ does depend on the reference.

## Quantum lattice and several modes

Restoring the kinetic energy, the Hamiltonian for a given $n$ is

$$H_n=E(n)+\frac{P^2}{2M}+\frac12K(Q-Q_n)^2.$$

This is an oscillator with a displaced centre. Displacement does not change its spectrum, so the levels are

$$E(n)+\omega\left(m+\tfrac12\right),\qquad \omega=\sqrt{K/M},\quad m=0,1,2,\ldots$$

The zero-point energy $\omega/2$ is common to the three charge states and cancels in the second difference. Within this model the result therefore holds for the quantum ground states as well, at any mass.

With several coordinates $\mathbf q$, a symmetric positive definite stiffness matrix $\mathbf K$ and couplings $\boldsymbol\lambda$, the condition of zero force is $\mathbf K\mathbf q=n\boldsymbol\lambda$. Inserting $\mathbf q=n\mathbf K^{-1}\boldsymbol\lambda$ into the lattice energy gives

$$\frac12\mathbf q^T\mathbf K\mathbf q-n\boldsymbol\lambda^T\mathbf q=\left(\frac12-1\right)n^2\boldsymbol\lambda^T\mathbf K^{-1}\boldsymbol\lambda.$$

Thus $\lambda^2/K$ is replaced by $\boldsymbol\lambda^T\mathbf K^{-1}\boldsymbol\lambda$, which is positive for any nonzero coupling.

## Charge states at a given Fermi level

Let electrons be exchanged with a reservoir of Fermi level $\mu$. At low temperature the stable charge state minimizes $\Omega(n)=E(n)-n\mu$. The levels at which neighbouring charge states have equal $\Omega$ are

$$\varepsilon(2{+}/{+})=E(1)-E(0),\qquad \varepsilon({+}/0)=E(2)-E(1),$$

and their difference is

$$\varepsilon({+}/0)-\varepsilon(2{+}/{+})=U_{\rm eff}.$$

$V^+$ is stable for $\mu$ above the first and below the second. This window has width $U_{\rm eff}$ if that is positive, and does not exist if it is negative. The terms in $\mu$ cancel from

$$\Omega(1)-\frac{\Omega(0)+\Omega(2)}2=-\frac{U_{\rm eff}}2.$$

For $U_{\rm eff}<0$, then, $V^+$ lies above the average of the other two, and so above the lower of them, at every $\mu$. The stable state changes directly from $V^{2+}$ to $V^0$ at the pair level

$$\mu_2=\frac{E(2)-E(0)}2.$$

At temperature $T$ some $V^+$ remains. Its two spin directions give it weight 2; the vibrational factor is common to all charge states and cancels. From the definitions, $E(1)-E(0)=\mu_2-U_{\rm eff}/2$. With $\delta=\mu-\mu_2$ and $x=e^{U_{\rm eff}/2kT}$, the weights relative to $V^{2+}$ are

$$w_0=1,\qquad w_1=2x\,e^{\delta/kT},\qquad w_2=e^{2\delta/kT}.$$

Dividing numerator and denominator by $2e^{\delta/kT}$, the share of $V^+$ is

$$p_+=\frac{w_1}{w_0+w_1+w_2}=\frac{x}{x+\cosh(\delta/kT)}.$$

Since the hyperbolic cosine is smallest at $\delta=0$, the largest share occurs at the pair level:

$$p_+^{\max}=\frac{x}{1+x}=\frac1{1+e^{-U_{\rm eff}/2kT}}.$$

## Worked example: a vacancy in a gate oxide

Consider a vacancy with four Hf neighbours, each moving inward by $u$. Their kinetic energy is $4\cdot\frac12m\dot u^2=\frac12m\dot Q^2$ if $Q=2u$, so $M$ is the mass of one Hf atom, 178.5 u. Energies are measured from the oxide conduction edge. The model values are $U=1.0$ eV, $\varepsilon=-1.0$ eV, $\lambda=6$ eV/Å and $K=24$ eV/Å².

One electron gives $Q_1=6/24=0.25$ Å, a shift of 0.125 Å for each Hf. The energies are

$$\frac{\lambda^2}{K}=\frac{36}{24}=1.5\ \text{eV},\qquad E_R=0.75\ \text{eV},$$

$$U_{\rm eff}=1.0-1.5=-0.5\ \text{eV}\quad(-0.018\ \text{hartree}).$$

Here $E_R$ is smaller than $U$, yet the effective repulsion is negative because $2E_R$ is larger. At the same $U$ and $K$, the sign changes at $\lambda=\sqrt{UK}=4.9$ eV/Å.

With $E(0)=0$, the other relaxed energies are

$$E(1)=-1.0-0.75=-1.75\ \text{eV},$$

$$E(2)=-2.0+1.0-4(0.75)=-4.0\ \text{eV}.$$

Thus $\varepsilon(2{+}/{+})=-1.75$ eV and $\varepsilon({+}/0)=-2.25$ eV. The second electron is bound more deeply than the first, and the pair level is $-2.0$ eV. The largest equilibrium share of $V^+$ is $6.3\times10^{-5}$ at 300 K and $7.1\times10^{-4}$ at 400 K. These shares hold for the model values only, since they depend exponentially on $U_{\rm eff}$: at $U_{\rm eff}=-0.07$ eV the share at 300 K would be 0.2.

Fast removal of an electron from $V^0$ looks different. The lattice is still at $Q_2$, which differs from $Q_1$ by $\lambda/K$, so the cost is

$$E(1,Q_2)-E(2)=E(1)-E(2)+\frac K2\left(\frac\lambda K\right)^2=2.25+0.75=3.0\ \text{eV}.$$

The relaxed removal energy is 2.25 eV. An optical energy and an equilibrium charge level should therefore not be equated.

## How far the neglected effects move the number

**Changing stiffness.** Let the stiffness be $K+\kappa n$, with the extra stiffness centred at $Q=0$. The relaxation term becomes $-\lambda^2n^2/[2(K+\kappa n)]$, and its second difference is

$$-\frac{2\lambda^2}{K+2\kappa}+\frac{\lambda^2}{K+\kappa}=-\frac{\lambda^2K}{(K+\kappa)(K+2\kappa)}.$$

The numerator follows from $2(K+\kappa)-(K+2\kappa)=K$. Stiffening by 10 % of $K$ per electron gives $U_{\rm eff}=1.0-1.5/(1.1\times1.2)=-0.14$ eV; softening by the same amount gives $-1.08$ eV. Stiffening by 15 % per electron brings $U_{\rm eff}$ to zero. With this centre, the sign is sensitive to a modest failure of the equal-stiffness assumption. With the extra stiffness centred at $Q_1$ it is much less so: stiffening by 10 % gives $-0.38$ eV, and $U_{\rm eff}$ reaches zero only at 100 %.

**Nonlinear coupling.** Let two electrons exert the force $2\lambda(1-s)$ instead of $2\lambda$, as happens for $s>0$ if $U$ grows linearly with $Q$. The relaxation energy of $V^0$ is then multiplied by $(1-s)^2$, and

$$U_{\rm eff}=U-\left[2(1-s)^2-1\right]\frac{\lambda^2}{K}.$$

A force 10 % weaker gives $U_{\rm eff}=+0.07$ eV, and one 10 % stronger gives $-1.13$ eV. The sign changes at a weakening of 8.7 %. These numbers hold $U$ at 1.0 eV at $Q=0$. If $U$ grows linearly with $Q$ and is instead held at 1.0 eV at $Q_1$, the term $2s\lambda^2/K$ must be subtracted: the weaker force then gives $-0.23$ eV, the stronger $-0.83$ eV, and the sign changes at 21 %. For either reference geometry this is a smaller percentage than for extra stiffness centred at the same geometry (15 % and 100 %).

**Anharmonicity.** Add $gQ^3/6$ to the energy, which changes the curvature by $gQ$. Choose $g$ so that this change is $\pm20$ % of $K$ at $Q_2=0.5$ Å, with $K$ itself independent of $n$. Numerical minimization over $Q$, taking the local minimum nearest $Q=0$, then gives $U_{\rm eff}=-0.37$ eV for the hardening sign and $-0.68$ eV for the softening sign. Combining the hardening sign with the 10 % stiffening per electron leaves $-0.07$ eV if the extra stiffness is centred at $Q=0$, and $-0.28$ eV if it is centred at the harmonic $Q_1=0.25$ Å.

**Distant ions.** The breathing coordinate leaves out the polarization of ions farther away. For a vacancy of charge $q=2-n$, treat the oxide outside a sphere of radius $R$ as a continuum, with permittivity $\epsilon_\infty$ when only electrons respond and $\epsilon_0$ when ions respond too. The ionic response changes the field energy outside the sphere by

$$W(q)=-\frac{q^2}{2R}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_0}\right).$$

The second difference of $q^2$ is again 2. With $R=3$ Å and rough permittivities 4.5 and 20, the shift of $U_{\rm eff}$ is $-0.83$ eV. If the distant ions respond independently of the breathing coordinate, this gives $-1.33$ eV, or $-0.89$ eV with both hardenings included and the extra stiffness centred at $Q=0$; a coupling between them would change these sums. The shift is comparable with the bare repulsion of 1.0 eV, and it is inversely proportional to the chosen $R$. The inputs fit together only roughly: with the same $R$ and $\epsilon_\infty$, the electronic field energy outside the sphere would alone contribute 1.07 eV to the bare repulsion.

It also moves the levels, in a direction that depends on what $\varepsilon$ refers to. If $\varepsilon$ is kept as the orbital energy with the distant ions unpolarized, $W$ lowers $E(0)$ and leaves $E(2)$ alone, so $\mu_2$ rises by 0.83 eV, to about $-1.2$ eV. If $\varepsilon$ is kept as the orbital energy at the fully relaxed geometry of $V^{2+}$, distant ions included, their relaxation lowers $E(2)$ instead, and $\mu_2$ falls by 0.83 eV, to about $-2.8$ eV. The shift of $U_{\rm eff}$ is the same in both cases.

**Smaller effects.** With the 10 % stiffening above, the vibrational free energy at 400 K shifts $U_{\rm eff}$ by about $-10^{-4}$ eV. At a vacancy density of $10^{19}$ cm⁻³ the inverse cube root of the density is 4.6 nm, a distance at which two $V^+$ repel by 0.016 eV; two $V^{2+}$ repel four times as strongly. If the vacancies are placed at random, the nearest neighbour is on average only 2.6 nm away, where two $V^+$ repel by 0.028 eV. A field of 1 MV/cm acting over 1 nm shifts the levels by 0.1 eV, but this energy is linear in $n$ and cancels in $U_{\rm eff}$. The quadratic field energy, taking $R^3$ as the polarizability, is about $10^{-4}$ eV. A metal electrode 1 nm away also adds an image energy, which is quadratic in the charge and does not cancel: with permittivity 20 it shifts $U_{\rm eff}$ by about $-0.04$ eV.

For a vacancy 1 nm from an electrode, a barrier of 1 eV and a tunnelling mass of 0.2 electron masses, the barrier height times the tunnelling probability $e^{-2d\sqrt{2m\varphi}}$ (distance $d$, mass $m$, barrier $\varphi$) suggests a level broadening of order 0.01 eV; the prefactor is only a rough guess. That is small beside $|U_{\rm eff}|$, but not beside the vibrational quantum $\omega=0.024$ eV. The estimate depends strongly on the barrier: at 2 eV, the depth of the pair level in the example, it is 0.003 eV. This broadening is for a lattice held fixed. The small overlap between displaced oscillator states makes the lowest relaxed levels much narrower, but so close to an electrode the separate ladders for fixed $n$ remain an approximation.

## Beside a real gate stack

The inputs are rough values meant for the regime of HfO₂, not a calculation of a particular vacancy. Displacements of order 0.1 Å and levels a few eV below the conduction edge are reasonable in size. Real films are often polycrystalline or amorphous, so $\varepsilon$, $\lambda$ and $K$ vary from site to site. If the silicon conduction edge lies roughly 1.5 eV below that of the oxide, the model's pair level lies 0.5 eV below the silicon edge, inside the 1.12 eV gap. A silicon Fermi level moving through it would then change the equilibrium charge by two electrons. With $R=3$ Å and the other model values unchanged, the distant-ion shift would move the pair level out of the gap, above or below it according to the reference chosen for $\varepsilon$. A larger $R$ or a changed stiffness can leave it inside, so this alignment depends on the inputs. Equal stiffness, linear coupling and a single coordinate are all open to doubt: the trials quoted above spread $U_{\rm eff}$ from $+0.07$ to $-1.33$ eV, and further combinations widen the range on both sides. For instance, the 10 % weaker force together with the 10 % stiffening, both referred to $Q=0$, gives $+0.34$ eV. Most of these values are negative, but they do not bound the real value, and the rough inputs used here do not settle its sign.

The result concerns equilibrium energies. Light or carrier injection can produce $V^+$ even when $U_{\rm eff}<0$; how long it survives depends on capture and emission rates, which these energies alone do not determine.
